# Zone condition and sidewall facets at mask edges on (001) silicon: a numerical check

```python
"""Result under test: a flat sidewall (hkl) parallel to a mask edge [uvw] needs
h*u + k*v + l*w = 0.  On (001) silicon a [110] edge admits inclined {111} and
{113}; a [100] edge admits neither, but admits {110} at 45 degrees.
A permitted facet appears beside a vertical mask wall only if
rho < cos(theta).  If it borders the flat top, the top begins at a distance
w = H*(cos(theta) - rho)/sin(theta) from the wall.
H: film thickness; theta: facet tilt from (001);
rho: facet growth rate / (001) growth rate, both along the plane normals.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import physical_constants

A_SI = physical_constants["lattice parameter of silicon"][0] * 1e9  # nm
EDGES = {"[110]": (1, 1, 0), "[100]": (1, 0, 0)}
FAMILIES = {"{111}": (1, 1, 1), "{113}": (1, 1, 3), "{110}": (1, 1, 0)}


def family(indices):
    """All equivalent planes whose outward normal does not point downwards."""
    members = set()
    for order in permutations(indices):
        for signs in product((1, -1), repeat=3):
            plane = tuple(int(s * i) for s, i in zip(signs, order))
            if plane[2] >= 0:
                members.add(plane)
    return sorted(members)


def spanning_vectors(plane):
    """Two vectors in the plane, built from its intercepts on the axes."""
    axes = np.eye(3)
    cut = [i for i in range(3) if plane[i] != 0]
    vectors = [axes[i] for i in range(3) if plane[i] == 0]
    first = axes[cut[0]] / plane[cut[0]]
    vectors += [axes[i] / plane[i] - first for i in cut[1:]]
    return np.array(vectors)


def contains_direction(plane, direction):
    """Geometric test: zero volume spanned by plane vectors and direction."""
    volume = np.linalg.det(np.vstack([spanning_vectors(plane), direction]))
    return abs(volume) < 1e-10


def unit(vector):
    vector = np.asarray(vector, float)
    return vector / np.linalg.norm(vector)


def tilt(plane):
    return np.arccos(plane[2] / np.linalg.norm(plane))


def miss_angle(planes, direction):
    """Smallest angle (degrees) between a direction and any listed plane."""
    sines = [abs(unit(p) @ unit(direction)) for p in planes]
    return np.degrees(np.arcsin(min(sines)))


# Zone condition against geometry built from intercepts
allowed = {}
for edge_name, edge in EDGES.items():
    for family_name, indices in FAMILIES.items():
        members = family(indices)
        by_zone = [p for p in members if np.dot(p, edge) == 0]
        by_geometry = [p for p in members if contains_direction(p, edge)]
        assert by_zone == by_geometry
        allowed[edge_name, family_name] = by_geometry
assert not allowed["[100]", "{111}"] and not allowed["[100]", "{113}"]
assert set(allowed["[100]", "{110}"]) == {(0, 1, 1), (0, -1, 1)}
assert all(p[2] == 0 for p in allowed["[110]", "{110}"])
for odd_plane in product((1, 3, 5, 7, 9), repeat=3):
    assert not contains_direction(odd_plane, (1, 0, 0))

# Tilt formula against the normal of the intercept-built plane
for indices in FAMILIES.values():
    for plane in family(indices):
        normal = unit(np.cross(*spanning_vectors(plane)))
        assert abs(abs(normal[2]) - np.cos(tilt(plane))) < 1e-12

# Edge directions, turned from [110], that are traces of {113} on (001)
turns = {}
for plane in family((1, 1, 3)):
    azimuth = np.degrees(np.arctan2(plane[0], -plane[1]))
    turn = abs((azimuth - 45 + 45) % 90 - 45)
    turns[round(float(turn), 6)] = plane
turn_list = sorted(turns)
assert len(turn_list) == 2 and turn_list[0] < 1e-6
assert abs(turn_list[1] - np.degrees(np.arccos(4 / np.sqrt(20)))) < 1e-5

# Lattice-layer spacing by enumeration of face-centred cubic points
half_points = np.array([p for p in product(range(-4, 5), repeat=3)
                        if sum(p) % 2 == 0])


def layer_spacing(plane):
    heights = np.abs(half_points @ unit(plane)) * A_SI / 2
    return heights[heights > 1e-8].min()


def crossing_distance(plane, direction):
    """Distance along the edge between successive layers of the plane."""
    return layer_spacing(plane) / abs(unit(plane) @ unit(direction))


cross_111 = crossing_distance((1, 1, 1), (1, 0, 0))
cross_113 = crossing_distance((1, 3, 1), (1, 0, 0))
assert np.allclose([cross_111, cross_113], A_SI, rtol=1e-10)

# Sawtooth of (111) and (-111) replacing a flat (011) face
mean_normal = unit(np.add((1, 1, 1), (-1, 1, 1)))
assert np.allclose(mean_normal, unit((0, 1, 1)))
# Profile in the plane of [100] and (011) normal: unit period, apex at x=0.5
apex_depth = -0.5 * 1.0 / (np.array((1, 1, 1)) @ unit((0, 1, 1)))
saw_area = 2 * np.hypot(0.5, apex_depth)
assert abs(saw_area - np.sqrt(1.5)) < 1e-12

# Facet growth: lowest-plane formula against a time-stepped height equation
H = 100.0
WINDOW = 1000.0
RATIO = {"{113}": 0.7, "{111}": 0.4}
RHO_110_SLOW, RHO_110_FAST = 0.6, 0.8
DY = 0.05
distance = np.arange(0, 120 + DY / 2, DY)


def facets_for(edge_name, ratios):
    """Tilt and rate ratio of each inclined facet allowed by the edge."""
    result = []
    for name, rho in ratios.items():
        planes = [p for p in allowed[edge_name, name] if p[2] > 0]
        if planes:
            result.append((tilt(planes[0]), rho))
    return sorted(result)


def plane_profile(facets):
    height = np.full_like(distance, H)
    for theta, rho in facets:
        height = np.minimum(height, rho * H / np.cos(theta)
                            + distance * np.tan(theta))
    return height


def evolved_profile(facets):
    """Upwind growth; vertical speed interpolates between facet slopes."""
    slopes = np.array([0.0] + [np.tan(t) for t, _ in facets])
    speeds = np.array([1.0] + [r / np.cos(t) for t, r in facets])
    height = np.zeros_like(distance)
    for _ in range(int(round(H / DY))):
        local_slope = np.diff(height) / DY
        height[1:] += DY * np.interp(local_slope, slopes, speeds)
        height[0] += DY * speeds.min()  # wall admits the slowest facet
    return height


def missing_area(height):
    gap = H - height
    return float(np.sum((gap[1:] + gap[:-1]) / 2) * DY)


def facet_width(theta, rho):
    return max(0.0, H * (np.cos(theta) - rho) / np.sin(theta))


cases = {
    "[110]": facets_for("[110]", {**RATIO, "{110}": RHO_110_SLOW}),
    "[100] slow {110}": facets_for("[100]", {**RATIO, "{110}": RHO_110_SLOW}),
    "[100] fast {110}": facets_for("[100]", {**RATIO, "{110}": RHO_110_FAST}),
}
areas, profile_errors, profiles = {}, {}, {}
for name, facets in cases.items():
    exact, evolved = plane_profile(facets), evolved_profile(facets)
    profiles[name] = exact
    areas[name] = missing_area(exact)
    profile_errors[name] = float(np.max(np.abs(exact - evolved)))
    # First-order upwind smearing rounds each kink by a few tenths of a nm
    assert profile_errors[name] < 0.5
    assert abs(areas[name] - missing_area(evolved)) < 0.01 * areas[name] + 1e-6

theta_113, theta_111, theta_110 = (tilt((1, -1, 3)), tilt((1, -1, 1)),
                                   tilt((0, 1, 1)))
width_113 = facet_width(theta_113, RATIO["{113}"])
width_110 = facet_width(theta_110, RHO_110_SLOW)
width_110_fast = facet_width(theta_110, RHO_110_FAST)
for name, width in (("[110]", width_113), ("[100] slow {110}", width_110),
                    ("[100] fast {110}", width_110_fast)):
    below_top = distance[profiles[name] < H - 1e-9]
    measured = below_top.max() if len(below_top) else 0.0
    assert abs(measured - width) < 2 * DY
join = H * (RATIO["{113}"] / np.cos(theta_113)
            - RATIO["{111}"] / np.cos(theta_111)) \
    / (np.tan(theta_111) - np.tan(theta_113))
kink = distance[1:-1][np.argmin(np.diff(profiles["[110]"], 2))]
assert abs(kink - join) < 2 * DY

# Neglected effects: misalignment, miscut, redistribution, heat, twins
ERROR_DEG = 0.5
delta = np.radians(ERROR_DEG)
turned_110 = (np.cos(np.pi / 4 + delta), np.sin(np.pi / 4 + delta), 0)
turned_100 = (np.cos(delta), np.sin(delta), 0)
tilted_110 = np.cos(delta) * unit((1, 1, 0)) + np.sin(delta) * np.eye(3)[2]
step_111 = crossing_distance((1, -1, 1), turned_110)
step_113 = crossing_distance((1, -1, 3), turned_110)
step_110 = crossing_distance((0, 1, 1), turned_100)
miscut_111 = crossing_distance((1, -1, 1), tilted_110)
miscut_113 = crossing_distance((1, -1, 3), tilted_110)
assert np.allclose([step_111, step_113], A_SI / (np.sqrt(2) * np.sin(delta)))
extra_height = 2 * areas["[110]"] / (WINDOW - 2 * width_113)
EXPANSION, HEATING = 4e-6, 800.0  # rough 1/K and rough K above room
twin_miss = {}
for name in ("{111}", "{113}"):
    twins = []
    for axis in family((1, 1, 1)):
        half_turn = 2 * np.outer(unit(axis), unit(axis)) - np.eye(3)
        twins += [half_turn @ np.array(p) for p in family(FAMILIES[name])]
    twin_miss[name] = miss_angle(twins, (1, 0, 0))
    assert twin_miss[name] > 1.0

print(f"silicon lattice constant: {A_SI:.4f} nm")
for (edge_name, family_name), planes in allowed.items():
    text = " ".join(str(p).replace(" ", "") for p in planes) or "none"
    print(f"edge {edge_name}, parallel {family_name}: {text}")
for name, theta in (("{111}", theta_111), ("{113}", theta_113),
                    ("{110}", theta_110)):
    print(f"inclined {name}: tilt {np.degrees(theta):.2f} deg, "
          f"threshold rate ratio {np.cos(theta):.3f}")
for name in ("{111}", "{113}"):
    miss = miss_angle(family(FAMILIES[name]), (1, 0, 0))
    print(f"[100] edge to nearest {name} plane: {miss:.2f} deg")
print(f"[100] edge, layer crossing distance {{111}}: {cross_111:.4f} nm")
print(f"[100] edge, layer crossing distance {{113}}: {cross_113:.4f} nm")
print(f"turn from [110] that readmits {{113}}: {turn_list[1]:.2f} deg")
print(f"tilt of that {{113}} plane: "
      f"{np.degrees(tilt(turns[turn_list[1]])):.2f} deg")
print(f"sawtooth {{111}} area / flat {{110}} area: {saw_area:.4f}")
print(f"film thickness: {H:.0f} nm; window width: {WINDOW:.0f} nm")
print(f"chosen rate ratios: {{113}} {RATIO['{113}']}, {{111}} "
      f"{RATIO['{111}']}, {{110}} {RHO_110_SLOW} or {RHO_110_FAST}")
print(f"[110] edge: total facet width {width_113:.1f} nm")
print(f"[110] edge: {{111}} part 0 to {join:.1f} nm from wall")
print(f"[110] edge: film height at wall {profiles['[110]'][0]:.1f} nm")
print(f"[110] edge: missing cross-section {areas['[110]']:.0f} nm^2")
print(f"[100] edge, ratio {RHO_110_SLOW}: {{110}} width {width_110:.1f} nm")
print(f"[100] edge, ratio {RHO_110_SLOW}: height at wall "
      f"{profiles['[100] slow {110}'][0]:.1f} nm")
print(f"[100] edge, ratio {RHO_110_SLOW}: missing cross-section "
      f"{areas['[100] slow {110}']:.0f} nm^2")
print(f"[100] edge, ratio {RHO_110_FAST}: {{110}} width "
      f"{width_110_fast:.1f} nm")
print(f"largest profile difference, formula and time stepping: "
      f"{max(profile_errors.values()):.2f} nm")
print(f"assumed misalignment or miscut: {ERROR_DEG} deg")
print(f"misaligned [110] edge: step spacing on {{111}} {step_111:.1f} nm")
print(f"misaligned [110] edge: step spacing on {{113}} {step_113:.1f} nm")
print(f"misaligned [100] edge: step spacing on {{110}} {step_110:.1f} nm")
print(f"miscut along [110]: step spacing on {{111}} {miscut_111:.1f} nm")
print(f"miscut along [110]: step spacing on {{113}} {miscut_113:.1f} nm")
print(f"missing silicon spread over flat top: +{extra_height:.2f} nm")
print(f"rough expansion coefficient {EXPANSION:.0e} /K, heating "
      f"{HEATING:.0f} K: length change {100 * EXPANSION * HEATING:.2f} %")
for name, angle in twin_miss.items():
    print(f"[100] edge to nearest first-order twin {name} plane: {angle:.2f} deg")
print("PASS")
```

It prints:

```
silicon lattice constant: 0.5431 nm
edge [110], parallel {111}: (-1,1,1) (1,-1,1)
edge [110], parallel {113}: (-1,1,3) (1,-1,3)
edge [110], parallel {110}: (-1,1,0) (1,-1,0)
edge [100], parallel {111}: none
edge [100], parallel {113}: none
edge [100], parallel {110}: (0,-1,1) (0,1,1)
inclined {111}: tilt 54.74 deg, threshold rate ratio 0.577
inclined {113}: tilt 25.24 deg, threshold rate ratio 0.905
inclined {110}: tilt 45.00 deg, threshold rate ratio 0.707
[100] edge to nearest {111} plane: 35.26 deg
[100] edge to nearest {113} plane: 17.55 deg
[100] edge, layer crossing distance {111}: 0.5431 nm
[100] edge, layer crossing distance {113}: 0.5431 nm
turn from [110] that readmits {113}: 26.57 deg
tilt of that {113} plane: 72.45 deg
sawtooth {111} area / flat {110} area: 1.2247
film thickness: 100 nm; window width: 1000 nm
chosen rate ratios: {113} 0.7, {111} 0.4, {110} 0.6 or 0.8
[110] edge: total facet width 48.0 nm
[110] edge: {111} part 0 to 8.6 nm from wall
[110] edge: film height at wall 69.3 nm
[110] edge: missing cross-section 577 nm^2
[100] edge, ratio 0.6: {110} width 15.1 nm
[100] edge, ratio 0.6: height at wall 84.9 nm
[100] edge, ratio 0.6: missing cross-section 115 nm^2
[100] edge, ratio 0.8: {110} width 0.0 nm
largest profile difference, formula and time stepping: 0.32 nm
assumed misalignment or miscut: 0.5 deg
misaligned [110] edge: step spacing on {111} 44.0 nm
misaligned [110] edge: step spacing on {113} 44.0 nm
misaligned [100] edge: step spacing on {110} 31.1 nm
miscut along [110]: step spacing on {111} 62.2 nm
miscut along [110]: step spacing on {113} 20.7 nm
missing silicon spread over flat top: +1.28 nm
rough expansion coefficient 4e-06 /K, heating 800 K: length change 0.32 %
[100] edge to nearest first-order twin {111} plane: 11.10 deg
[100] edge to nearest first-order twin {113} plane: 5.77 deg
PASS
```
